**Population-weighted breaking of an interface Si–H bond**

The program evaluates \(R=\sum_nP_nA_n\), where \(P_n\) is the population of vibrational level \(n\) and \(A_n\) is the rate at which single carriers supply its remaining barrier \(W_n\). It asserts that the geometric populations agree with the null vector of the rate matrix, and that closed forms for \(A_n\) agree with quadrature. On a small ladder with strong losses, it compares the weighted-rate identity and the two-sided error bound with time evolution by matrix exponentials. It also asserts the bound for the main example by high-precision diagonalization, and the fall of successive terms for the Maxwellian cases tried. For the silicon example with a 2.0 eV carrier cut, the output gives \(R=9.66\times10^{-10}\) s\(^{-1}\), with levels 4 and 5 supplying 88% of it. Further lines show that the result is sensitive to the carrier tail, the cross-section exponent, barrier disorder and two-quantum steps.

## Numerical check

```python
"""Bond breaking from every vibrational level of an interface Si-H bond.

Result under test: the carrier-driven rate is R = sum_n P_n A_n, where
P_n ~ (u/d)^n is the population of level n, u and d are the one-quantum
up and down rates of the lowest rung, and A_n is the rate at which single
carriers supply the remaining barrier W_n = barrier - E_n.  With all losses
G_n, the true slow decay rate lam obeys
  R_tot - Var_P(G)/(d - u - R_tot) <= lam <= R_tot = sum_n P_n G_n.
Energies are in eV, rates in 1/s, fluxes in 1/(cm^2 s), areas in cm^2.
The carrier flux is E*exp(-E/heat) up to the energy 'cut'; above it the
exponential falls with the energy scale 'tail'.  A cut of zero gives a
Maxwellian flux of temperature 'tail'.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq

mp.mp.dps = 60
K_EV = sc.k / sc.e
TEMPERATURE = 300.0
KT = K_EV * TEMPERATURE
QUANTUM, BARRIER = 0.25, 2.6
GAMMA = 1.0e9              # inverse vibrational lifetime
FLUX = 1.0e26
SIGMA_V = 1.0e-19          # one-quantum de-excitation cross-section
SIGMA_0 = 1.0e-19          # bond-breaking cross-section at 1 eV excess
POWER = 11
HEAT, CUT = 0.3, 2.0
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def carrier_integral(weight, lower, spectrum):
    """Integral of weight(E) times the unnormalized flux above 'lower'."""
    heat, cut, tail = spectrum
    if lower < cut:
        edges = [lower, cut, cut + 90 * tail]
    else:
        edges = [lower, lower + 90 * tail]
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        energy = 0.5 * (b - a) * NODES + 0.5 * (a + b)
        shape = energy * np.exp(-np.minimum(energy, cut) / heat
                                - np.maximum(energy - cut, 0) / tail)
        total += 0.5 * (b - a) * np.sum(WEIGHTS * shape * weight(energy))
    return total


def carrier_quantum_rates(gap, spectrum, flux=FLUX):
    norm = carrier_integral(np.ones_like, 0.0, spectrum)
    up = carrier_integral(lambda e: 1 - gap / e, gap, spectrum) / norm
    return flux * SIGMA_V * up, flux * SIGMA_V


def rung_rates(gap, kT, spectrum, flux=FLUX):
    phonons = 1 / math.expm1(gap / kT)
    up, down = carrier_quantum_rates(gap, spectrum, flux)
    return GAMMA * phonons + up, GAMMA * (phonons + 1) + down


def breaking_rate(remaining, spectrum, power=POWER, flux=FLUX):
    norm = carrier_integral(np.ones_like, 0.0, spectrum)
    value = carrier_integral(lambda e: (e - remaining) ** power,
                             remaining, spectrum)
    return flux * SIGMA_0 * value / norm


def dissociation(barrier=BARRIER, kT=KT, heat=HEAT, cut=CUT, tail=None,
                 power=POWER, levels=None, flux=FLUX):
    """Remaining barriers, populations and single-carrier rates."""
    spectrum = (heat, cut, kT if tail is None else tail)
    if levels is None:
        levels = QUANTUM * np.arange(math.ceil(barrier / QUANTUM - 1e-9))
    ratios = []
    for gap in np.diff(levels):
        up, down = rung_rates(gap, kT, spectrum, flux)
        ratios.append(up / down)
    population = np.concatenate(([1.0], np.cumprod(ratios)))
    population /= population.sum()
    remaining = barrier - levels
    rates = np.array([breaking_rate(w, spectrum, power, flux)
                      for w in remaining])
    return remaining, population, rates


def generator(u, d, size, u2=0.0, d2=0.0):
    """Loss-free ladder; entry (i, j) is the rate from j to i."""
    matrix = mp.zeros(size)

    def add(start, end, rate):
        matrix[end, start] += mp.mpf(rate)
        matrix[start, start] -= mp.mpf(rate)

    for n in range(size - 1):
        add(n, n + 1, (n + 1) * u)
        add(n + 1, n, (n + 1) * d)
    for n in range(size - 2):
        add(n, n + 2, (n + 1) * (n + 2) / 2 * u2)
        add(n + 2, n, (n + 1) * (n + 2) / 2 * d2)
    return matrix


def stationary(matrix):
    system, right = matrix.copy(), mp.zeros(matrix.rows, 1)
    for j in range(matrix.rows):
        system[0, j] = 1
    right[0] = 1
    return np.array([float(v) for v in mp.lu_solve(system, right)])


# Carriers at lattice temperature must leave the oscillator thermal.
cold = (KT, 0.0, KT)
u_cold, d_cold = rung_rates(QUANTUM, KT, cold)
assert abs(u_cold / d_cold / math.exp(-QUANTUM / KT) - 1) < 1e-9

# Main case, and its populations against the null vector of the ladder.
spectrum = (HEAT, CUT, KT)
remaining, population, rates = dissociation()
size = len(remaining)
u, d = rung_rates(QUANTUM, KT, spectrum)
r = u / d
null_vector = stationary(generator(u, d, size))
assert np.allclose(null_vector, population, rtol=1e-9, atol=0)


def tail_formula(w, heat, cut, tail, power):
    """Closed form of the breaking rate for a barrier above the cut."""
    norm = (heat**2 - math.exp(-cut / heat) * heat * (cut + heat)
            + math.exp(-cut / heat) * tail * (cut + tail))
    return (FLUX * SIGMA_0 * math.exp(-cut / heat - (w - cut) / tail)
            * tail ** (power + 1) * math.factorial(power)
            * (w + (power + 1) * tail) / norm)


for case in [(0.1, 0.0, 0.1), (0.3, 0.0, 0.3), (0.3, 2.0, KT)]:
    for w in (2.1, 2.35, 2.6):
        for power in (2, 11):
            assert abs(breaking_rate(w, case, power)
                       / tail_formula(w, *case, power) - 1) < 1e-8

# Maxwellian carriers: ratio of successive terms, and their steady fall.
for theta in (KT, 2 * KT, 0.1, 0.3):
    for flux in (1e22, 1e26, 1e30):
        w, p, a = dissociation(heat=theta, cut=0.0, tail=theta, flux=flux)
        terms = p * a
        n_b = 1 / math.expm1(QUANTUM / KT)
        down = flux * SIGMA_V
        x = ((GAMMA * n_b * math.exp(QUANTUM / theta) + down)
             / (GAMMA * (n_b + 1) + down))
        linear = w + (POWER + 1) * theta
        assert np.allclose(terms[1:] / terms[:-1],
                           x * linear[1:] / linear[:-1], rtol=1e-7)
        assert np.all(np.diff(terms) < 0)

# Identity and two-sided bound on a ladder with strong losses.
u_t, d_t = 0.2, 1.0
loss_t = np.array([0.01, 0.02, 0.05, 0.1, 0.3, 0.8])
free_t = np.array(generator(u_t, d_t, 6).tolist(), dtype=float)
lossy_t = free_t - np.diag(loss_t)
start = np.eye(6)[0]
late = expm(60 * lossy_t) @ start
later = expm(61 * lossy_t) @ start
decay_t = -math.log(later.sum() / late.sum())
assert abs(late @ loss_t / late.sum() / decay_t - 1) < 1e-8
p_t = stationary(generator(u_t, d_t, 6))
sum_t = p_t @ loss_t
var_t = p_t @ loss_t**2 - sum_t**2
assert sum_t - var_t / (d_t - u_t - sum_t) <= decay_t <= sum_t

# The relaxation gap of the loss-free ladder is never below d - u.
for count in range(2, 10):
    for up in (0.1, 0.4, 0.8):
        free = np.array(generator(up, 1.0, count).tolist(), dtype=float)
        spectrum_free = np.sort(-np.linalg.eigvals(free).real)
        assert spectrum_free[1] >= 1.0 - up - 1e-9

# The main case diagonalized with all its losses in high precision.
ladder_exit = size * u
losses = rates.copy()
losses[-1] += ladder_exit
symmetric = mp.zeros(size)
for n in range(size):
    up_n = (n + 1) * mp.mpf(u) if n < size - 1 else mp.mpf(0)
    symmetric[n, n] = up_n + n * mp.mpf(d) + mp.mpf(float(losses[n]))
    if n < size - 1:
        link = -(n + 1) * mp.sqrt(mp.mpf(u) * mp.mpf(d))
        symmetric[n, n + 1] = symmetric[n + 1, n] = link
exact = float(min(mp.eigsy(symmetric, eigvals_only=True)))
carrier_sum = float(population @ rates)
total = float(population @ losses)
variance = float(population @ losses**2 - total**2)
bound = variance / (d - u - total) / total
assert total * (1 - bound - 1e-11) <= exact <= total * (1 + 1e-11)

shares = population * rates / carrier_sum
top_term = int(np.argmax(shares))
assert 0 < top_term < size - 1 and remaining[top_term] < CUT


def summed(**changes):
    _, p, a = dissociation(**changes)
    return float(p @ a)


# Morse levels with the same first quantum and the same barrier.
def morse_excess(w_e):
    chi = (w_e - QUANTUM) / 2
    return w_e**2 / (4 * chi) - w_e / 2 + chi / 4 - BARRIER


w_e = brentq(morse_excess, 1.005 * QUANTUM, 1.5 * QUANTUM)
chi = (w_e - QUANTUM) / 2
index = np.arange(int(w_e / (2 * chi) - 0.5) + 1)
morse_levels = w_e * index - chi * index * (index + 1)
grid = np.linspace(-1.5, 12, 6000)
step = grid[1] - grid[0]
well = w_e**2 / (4 * chi) * (1 - np.exp(-grid)) ** 2
numeric = eigh_tridiagonal(well + 2 * chi / step**2,
                           np.full(len(grid) - 1, -chi / step**2),
                           eigvals_only=True, select='i',
                           select_range=(0, 5))
assert np.allclose(numeric - numeric[0], morse_levels[:6], atol=2e-4)
morse_sum = summed(levels=morse_levels)

# Two-quantum carrier steps with a small fraction of the cross-section.
OVERTONE = 0.01
up2, down2 = carrier_quantum_rates(2 * QUANTUM, spectrum)
with_overtone = stationary(generator(u, d, size, OVERTONE * up2,
                                     OVERTONE * down2))
overtone_sum = float(with_overtone @ rates)

# Gaussian disorder of the barrier.
SPREAD = 0.1
offsets = np.linspace(-5, 5, 61)
gauss = np.exp(-offsets**2 / 2)
gauss /= gauss.sum()
disorder_sum = sum(g * summed(barrier=BARRIER + SPREAD * s)
                   for g, s in zip(gauss, offsets))

# Oxide field acting on an effective dipole length.
FIELD_MV_CM, DIPOLE_NM = 5.0, 0.02
lowering = FIELD_MV_CM * 1e8 * DIPOLE_NM * 1e-9

# Escape without a carrier: activation and tunnelling, as upper bounds.
attempt = QUANTUM * sc.e / sc.h
thermal = float(population @ np.exp(-remaining / KT)) * attempt
WIDTH_NM = 0.2
hydrogen = sc.m_p + sc.m_e
action = (math.pi * WIDTH_NM * 1e-9
          * math.sqrt(2 * hydrogen * BARRIER * sc.e) / (2 * sc.hbar))
half = WIDTH_NM * 1e-9 / 2
w_test = remaining[4]
turn = half * math.sqrt(w_test / BARRIER)
direct = 2 / sc.hbar * quad(
    lambda s: turn * math.cos(s) * math.sqrt(
        2 * hydrogen * w_test * sc.e) * math.cos(s),
    -math.pi / 2, math.pi / 2)[0]
assert abs(direct / (action * w_test / BARRIER) - 1) < 1e-8
tunnel = float(population @ np.exp(-action * remaining / BARRIER)) * attempt

print(f"temperature {TEMPERATURE:.0f} K, kT {KT:.5f} eV")
print(f"quantum {QUANTUM} eV, barrier {BARRIER} eV, levels {size}")
print(f"lifetime {1e9 / GAMMA:.1f} ns, carrier flux {FLUX:.1e} /cm2/s")
print(f"sigma_v {SIGMA_V:.1e} cm2, sigma_0 {SIGMA_0:.1e} cm2, p {POWER}")
print(f"hot scale {HEAT} eV, cut energy {CUT} eV")
s_up, s_down = carrier_quantum_rates(QUANTUM, spectrum)
print(f"phonon number {1 / math.expm1(QUANTUM / KT):.3e}")
print(f"carrier quantum rates up {s_up:.3e}, down {s_down:.3e} /s")
print(f"total rung rates u {u:.4e}, d {d:.4e} /s, r {r:.4e}")
print(f"gain exp(quantum/kT) {math.exp(QUANTUM / KT):.3e}")
print("n, W_n (eV), P_n, A_n (1/s), P_n*A_n (1/s), share (%)")
for n in range(size):
    print(f"{n:2d} {remaining[n]:.2f} {population[n]:.3e} {rates[n]:.3e} "
          f"{population[n] * rates[n]:.3e} {100 * shares[n]:.3g}")
print(f"carrier sum R {carrier_sum:.4e} /s")
print(f"mean life 1/R {1 / carrier_sum / sc.year:.3g} years")
print(f"largest term from level {top_term}")
print(f"R over ground-level rate alone {carrier_sum / rates[0]:.3e}")
print(f"ladder exit term {population[-1] * ladder_exit:.3e} /s")
print(f"R_tot {total:.6e}, exact slow rate {exact:.6e} /s")
print(f"relative error: actual {1 - exact / total:.2e}, bound {bound:.2e}")
w, p, a = dissociation(heat=0.1, cut=0.0, tail=0.1)
print(f"Maxwellian 0.1 eV: ground share {100 * p[0] * a[0] / (p @ a):.2f} %")
print("cut (eV), R (1/s), top level, thermal escape bound (1/s)")
for cut in (1.5, 2.0, 2.5, 3.0):
    w, p, a = dissociation(cut=cut)
    escape = attempt * float(p @ np.exp(-w / KT))
    print(f"{cut:.1f} {p @ a:.3e} {int(np.argmax(p * a))} {escape:.3e}")
print("neglected effects, as factor on R:")
print(f"Morse levels ({len(index)} levels) {morse_sum / carrier_sum:.3g}")
print(f"overtone steps at {OVERTONE:.0%} of sigma_v "
      f"{overtone_sum / carrier_sum:.3g}")
print(f"barrier spread {SPREAD} eV, mean rate "
      f"{disorder_sum / carrier_sum:.3g}")
print(f"field {FIELD_MV_CM} MV/cm x {DIPOLE_NM} nm = {lowering:.3f} eV: "
      f"{summed(barrier=BARRIER - lowering) / carrier_sum:.3g}")
print(f"carrier tail at 600 K {summed(tail=2 * KT) / carrier_sum:.3g}")
print(f"lattice and tail at 400 K "
      f"{summed(kT=K_EV * 400) / carrier_sum:.3g}")
w, p, a = dissociation(power=4)
print(f"exponent p = 4: {p @ a / carrier_sum:.3g}, "
      f"top level {int(np.argmax(p * a))}")
print("escape without a carrier, upper bound relative to R:")
print(f"thermal activation {thermal / carrier_sum:.3g}")
print(f"tunnelling, base width {WIDTH_NM} nm {tunnel / carrier_sum:.3g}")
print("done: every assertion held")
```

It prints:

```
temperature 300 K, kT 0.02585 eV
quantum 0.25 eV, barrier 2.6 eV, levels 11
lifetime 1.0 ns, carrier flux 1.0e+26 /cm2/s
sigma_v 1.0e-19 cm2, sigma_0 1.0e-19 cm2, p 11
hot scale 0.3 eV, cut energy 2.0 eV
phonon number 6.313e-05
carrier quantum rates up 4.304e+06, down 1.000e+07 /s
total rung rates u 4.3674e+06, d 1.0101e+09 /s, r 4.3239e-03
gain exp(quantum/kT) 1.584e+04
n, W_n (eV), P_n, A_n (1/s), P_n*A_n (1/s), share (%)
 0 2.60 9.957e-01 1.230e-16 1.225e-16 1.27e-05
 1 2.35 4.305e-03 1.781e-12 7.668e-15 0.000794
 2 2.10 1.862e-05 2.556e-08 4.759e-13 0.0493
 3 1.85 8.049e-08 3.608e-04 2.904e-11 3.01
 4 1.60 3.480e-10 1.289e+00 4.485e-10 46.4
 5 1.35 1.505e-12 2.693e+02 4.053e-10 42
 6 1.10 6.507e-15 1.170e+04 7.611e-11 7.88
 7 0.85 2.814e-17 2.140e+05 6.021e-12 0.624
 8 0.60 1.217e-19 2.286e+06 2.781e-13 0.0288
 9 0.35 5.261e-22 1.694e+07 8.912e-15 0.000923
10 0.10 2.275e-24 9.645e+07 2.194e-16 2.27e-05
carrier sum R 9.6572e-10 /s
mean life 1/R 32.8 years
largest term from level 4
R over ground-level rate alone 7.852e+06
ladder exit term 1.093e-16 /s
R_tot 9.657205e-10, exact slow rate 9.657200e-10 /s
relative error: actual 5.29e-07, bound 3.22e-06
Maxwellian 0.1 eV: ground share 99.00 %
cut (eV), R (1/s), top level, thermal escape bound (1/s)
1.5 6.106e-14 6 2.181e-12
2.0 9.657e-10 4 2.916e-12
2.5 1.233e-05 2 3.135e-12
3.0 1.429e-01 0 3.189e-12
neglected effects, as factor on R:
Morse levels (21 levels) 0.163
overtone steps at 1% of sigma_v 8.28
barrier spread 0.1 eV, mean rate 10.6
field 5.0 MV/cm x 0.02 nm = 0.010 eV: 1.24
carrier tail at 600 K 123
lattice and tail at 400 K 3.17
exponent p = 4: 1.49e+03, top level 3
escape without a carrier, upper bound relative to R:
thermal activation 0.00302
tunnelling, base width 0.2 nm 0.00198
done: every assertion held
```
